\section*{Why threading dislocations bend beneath inclined growth facets}

\section{Definitions and conventions}

A crystal grows by advancing a flat facet with outward unit normal $\mathbf n$. A dislocation with Burgers vector $\mathbf b$, of length $b$ and direction $\hat{\mathbf b}$, ends on this facet. Its unit line direction $\mathbf l$ points towards the surface, so $\mathbf l\cdot\mathbf n>0$. The $z$ axis is the $c$ axis of a hexagonal crystal, and $\mathbf n$ tilts from it towards $x$ by the angle $\phi$. For a line in the $xz$ plane, $\theta$ is its tilt from $c$ in the same sense.

The line energy per length is $E(\mathbf l)$. To leading logarithm it has the form
\begin{equation}
E(\mathbf l)=\frac{b^2K(\mathbf l)}{4\pi}\ln\frac{R}{r_0},
\label{eq:E}
\end{equation}
where $K$ is an elastic factor, $R$ an outer length and $r_0$ a core radius, both taken independent of direction. Lengths are in nm, elastic factors in GPa and energies in eV.

Three assumptions define the growth model. The surface end can take the cheapest path as each layer is added. The buried line is frozen: it neither glides nor climbs. The facet is wide enough for its edges to be ignored.

\section{First contribution: the length of new line}

When the facet advances by $dh$ along $\mathbf n$, a line of direction $\mathbf l$ must grow by $dL$ with $dL\,\mathbf l\cdot\mathbf n=dh$. The new energy is therefore $W\,dh$, where
\begin{equation}
W(\mathbf l)=\frac{E(\mathbf l)}{\mathbf l\cdot\mathbf n}.
\label{eq:W}
\end{equation}
This is the quantity to minimise, not $E$ itself. A direction of low $E$ is of little use if it runs nearly parallel to the facet, because a long line is then needed for a small advance.

If $E$ is constant, $W$ is smallest when $\mathbf l\cdot\mathbf n=1$, so $\mathbf l=\mathbf n$. An inclined facet thus bends a vertical line even without anisotropic line tension. Anisotropy sets the departure from the facet normal.

\section{Second contribution: anisotropic line tension}

Describe a straight piece by its full vector $\mathbf r$, and define its energy
\begin{equation}
\bar E(\mathbf r)=|\mathbf r|\,E(\mathbf r/|\mathbf r|).
\end{equation}
For unit advance, $\mathbf r=\mathbf l/(\mathbf l\cdot\mathbf n)$, so $\mathbf r\cdot\mathbf n=1$ and $\bar E(\mathbf r)=W$. A minimum under this constraint obeys $\nabla\bar E=\lambda\mathbf n$. Since $\bar E$ is proportional to $|\mathbf r|$ at fixed direction, $\mathbf r\cdot\nabla\bar E=\bar E$. Taking the product of the condition with $\mathbf r$ gives $\lambda=W$, hence
\begin{equation}
\nabla\bar E=W\mathbf n .
\label{eq:vector}
\end{equation}

At $\mathbf r=\mathbf l$, the derivative of $\bar E$ along $\mathbf l$ is $E$. A small transverse change alters the length only in second order, so the transverse derivative is that of $E$. Thus
\begin{equation}
\nabla\bar E=E\mathbf l+\nabla_{\!t}E ,
\end{equation}
with $\nabla_{\!t}$ the gradient over directions. The first term pulls along the line; the second turns it towards cheaper directions. Their sum must be parallel to the facet normal.

Suppose that mirror symmetry removes the gradient out of the $xz$ plane. Write $(x,z)$ components as $\mathbf l=(\sin\theta,\cos\theta)$ and $\mathbf t=d\mathbf l/d\theta=(\cos\theta,-\sin\theta)$. The vector $\mathbf s=(\cos\phi,-\sin\phi)$ lies in the facet, so the projection of $E\mathbf l+E'\mathbf t$ on it vanishes. With $\mathbf l\cdot\mathbf s=\sin(\theta-\phi)$ and $\mathbf t\cdot\mathbf s=\cos(\theta-\phi)$,
\begin{equation}
E\sin(\theta-\phi)+E'\cos(\theta-\phi)=0,
\end{equation}
\begin{equation}
\boxed{\tan(\phi-\theta)=\frac{E'(\theta)}{E(\theta)}=\frac{K'(\theta)}{K(\theta)}.}
\label{eq:angle}
\end{equation}
The common logarithm has cancelled. If $K$ falls with tilt, $K'<0$ and $\theta>\phi$: the line passes beyond the facet normal.

\section{The isotropic elastic factor}

For a screw, the displacement along the line is $b\vartheta/(2\pi)$, with $\vartheta$ the polar angle. Its shear stress is $\mu b/(2\pi r)$, where $\mu$ is the shear modulus. Half the stress times the jump, integrated over the cut from $r_0$ to $R$, gives $K=\mu$.

For an edge, use local coordinates $X$ along $\mathbf b$ and $Y$ normal to the cut. The stress function $-DY\ln r$ satisfies the plane elastic equations and gives
\begin{align}
\sigma_{XX}&=-D\,\frac{Y(3X^2+Y^2)}{r^4},\\
\sigma_{YY}&=D\,\frac{Y(X^2-Y^2)}{r^4},\qquad
\sigma_{XY}=D\,\frac{X(X^2-Y^2)}{r^4}.
\end{align}
In plane strain, $2\mu\epsilon_{XX}=(1-\nu)\sigma_{XX}-\nu\sigma_{YY}$, with $\nu$ Poisson's ratio. At fixed $Y>0$, the integral of $Y(3X^2+Y^2)/r^4$ over all $X$ is $2\pi$, and that of $Y(X^2-Y^2)/r^4$ is zero. The displacement change is thus $-\pi D(1-\nu)/\mu$ above the cut and the opposite below. Their difference has size $b$, so $D=\mu b/[2\pi(1-\nu)]$. On the cut the stress is $D/X$, and the same work integral gives $K=\mu/(1-\nu)$.

Let $\beta$ be the angle between $\mathbf l$ and $\mathbf b$. The screw part is $b\cos\beta$ and the edge part $b\sin\beta$. In an isotropic solid neither part exerts traction along the other on the cut, so the energies add:
\begin{equation}
K=\mu\left(\cos^2\beta+\frac{\sin^2\beta}{1-\nu}\right)
=\frac{\mu(1-\nu\cos^2\beta)}{1-\nu}.
\label{eq:iso}
\end{equation}
For $\nu\ne0$, even an elastically isotropic crystal therefore has anisotropic line tension: the fixed Burgers vector marks a direction.

\section{The isotropic preferred direction}

Apart from a constant factor, Eq.~\eqref{eq:iso} gives
\begin{equation}
\bar E(\mathbf r)=|\mathbf r|-\nu\frac{(\mathbf r\cdot\hat{\mathbf b})^2}{|\mathbf r|}.
\end{equation}
With $c_\beta=\cos\beta=\mathbf l\cdot\hat{\mathbf b}$, its gradient at $\mathbf r=\mathbf l$ is
\begin{equation}
\nabla\bar E=(1+\nu c_\beta^2)\mathbf l-2\nu c_\beta\hat{\mathbf b}.
\end{equation}
This must be parallel to $\mathbf n$, so $\mathbf l$ lies in the plane of $\mathbf n$ and $\mathbf b$. Choose the sign of $\mathbf b$ so that its angle $\chi$ to $\mathbf n$ is at most $90^\circ$. The gradient has component $c_\beta(1-2\nu+\nu c_\beta^2)$ along $\hat{\mathbf b}$ and $\sin\beta(1+\nu c_\beta^2)$ across it. Their ratio is
\begin{equation}
\tan\chi=\tan\beta\,
\frac{1+\nu\cos^2\beta}{1-2\nu+\nu\cos^2\beta}.
\label{eq:closed}
\end{equation}
For $0<\nu<1/2$ the fraction exceeds one, hence $\beta<\chi$ between the end points: the line turns from the normal towards $\mathbf b$, gaining screw character.

For small $\nu$ the fraction is $1+2\nu$ to first order. Then $\tan\beta\simeq(1-2\nu)\tan\chi$, and multiplying the change of tangent by $\cos^2\chi$ gives
\begin{equation}
\chi-\beta\simeq 2\nu\tan\chi\cos^2\chi=\nu\sin2\chi .
\end{equation}
The deviation vanishes when $\mathbf b$ is parallel or perpendicular to $\mathbf n$. In particular, an edge line stays vertical under a $c$ facet.

\section{Stability, and why a knee remains}

Take a unit vector $\mathbf t\perp\mathbf l$ and put $s=\mathbf t\cdot\hat{\mathbf b}$. Expanding $\bar E(\mathbf l+\epsilon\mathbf t)$ to second order gives the second derivative
\begin{equation}
1+\nu c_\beta^2-2\nu s^2 .
\end{equation}
In the plane of $\mathbf l$ and $\mathbf b$, $s^2=1-c_\beta^2$, and the stiffness is $1-2\nu+3\nu c_\beta^2$. Across that plane it is $1+\nu c_\beta^2$. Both are positive for $0\le\nu<1/2$, so $\bar E$ is convex and the minimum on $\mathbf r\cdot\mathbf n=1$ is unique.

For pieces $\mathbf r_i$ that span a total advance $H$, convexity and proportionality to length give
\begin{equation}
\sum_i\bar E(\mathbf r_i)\ge
\bar E\!\left(\sum_i\mathbf r_i\right)\ge H W_{\min}.
\end{equation}
On one facet, choosing the cheapest direction layer by layer therefore costs no more than optimising the whole path. Both give the same straight line.

The two cases differ when the facet changes. Frozen growth leaves the old segment in place and gives the new one a new direction, which makes a knee. A line free to both glide and climb would remove it. This was tested for a five-piece line with $\nu=0.288$, a basal Burgers vector at $60^\circ$ to the tilt plane and $\phi=58.0^\circ$. Starting vertical, with its lower end fixed and its upper end free on the facet, it relaxed to one straight line. The largest angular error relative to Eq.~\eqref{eq:closed} was $0.0001^\circ$. The knee thus records both a change of $\mathbf n$ and the immobility of the buried line.

\section{The elastic factor of an anisotropic crystal}

Let $\mathbf e_1,\mathbf e_2$ be unit vectors across the line, with coordinates $X,Y$. For $\mathbf u=\mathbf a f(X+pY)$, elastic equilibrium requires
\begin{equation}
\left[Q+p(S+S^T)+p^2T\right]\mathbf a=0,
\end{equation}
where $Q_{jk}=C_{1jk1}$, $S_{jk}=C_{1jk2}$, $T_{jk}=C_{2jk2}$, and $C$ is the elastic tensor. Positive strain energy excludes real $p$; the six roots form three conjugate pairs. Keep those with positive imaginary part and define $\mathbf h=(S^T+pT)\mathbf a$. The traction on a plane normal to $\mathbf e_2$ is $\mathbf h f'$.

The definition of $\mathbf h$ and the equilibrium equation combine into $N\xi=p\xi$, with $\xi=(\mathbf a,\mathbf h)$ and
\begin{equation}
N=\begin{pmatrix}-T^{-1}S^T&T^{-1}\\ ST^{-1}S^T-Q&-ST^{-1}\end{pmatrix}.
\end{equation}
Let $J$ exchange the two halves of $\xi$. The matrix $JN$ is symmetric, so vectors with different $p$ obey $\xi_\alpha^TJ\xi_\gamma=0$. Normalise by $2\mathbf a_\alpha\cdot\mathbf h_\alpha=1$. Repeated roots are reached as a limit.

The dislocation field is
\begin{equation}
\mathbf u=2\,\mathrm{Re}\sum_{\alpha=1}^{3}
\mathbf a_\alpha q_\alpha\frac{\ln(X+p_\alpha Y)}{2\pi i}.
\end{equation}
One circuit adds $2\pi i$ to each logarithm. The jump condition is $2\mathrm{Re}\sum\mathbf a_\alpha q_\alpha=\mathbf b$, and zero net force requires $2\mathrm{Re}\sum\mathbf h_\alpha q_\alpha=0$. Multiplying this pair by $\xi_\gamma^TJ$ leaves $q_\gamma=\mathbf h_\gamma\cdot\mathbf b$. Let $B$ have columns $\mathbf h_\alpha$. Zero force for every $\mathbf b$ makes $BB^T$ imaginary, so the traction at distance $r$ on the cut is $(-2iBB^T)\mathbf b/(2\pi r)$. Half its work on the jump gives
\begin{equation}
K=\hat{\mathbf b}\cdot(-2iBB^T)\hat{\mathbf b}.
\label{eq:K}
\end{equation}
Work on the inner and outer cylinders cancels: traction times area is the same on both, and a shift or logarithm in displacement multiplies zero net force.

Equation~\eqref{eq:K} was tested with the constants of the next section, for $\mathbf l\parallel(0.5,0.3,0.8)$ and $\mathbf b\parallel(0.7,-0.4,0.35)$. The roots, an integral over directions across the line, and the strain energy integrated around it all gave $159.37$ GPa.

\section{AlN with an inclined facet}

Take rough elastic constants $C_{11},C_{12},C_{13},C_{33},C_{44}=400,140,110,380,120$ GPa and rough lattice parameters $a=0.311$ nm, $c=0.498$ nm. A $\{11\bar22\}$ plane cuts $x$ at $a/2$ and $z$ at $c/2$. Its normal is proportional to $(2/a,2/c)$, hence
\begin{equation}
\tan\phi=\frac ca=\frac{0.498}{0.311},\qquad \phi=58.0^\circ .
\end{equation}

Consider an $a$-type line with $\mathbf b$ along $x$. When vertical it is an edge. The basal plane is elastically isotropic, with shear modulus $C_{66}=(C_{11}-C_{12})/2=130$ GPa and $1/(1-\nu)=(C_{11}+C_{12})/C_{11}$, so
\begin{equation}
K_{\rm edge}=130\times\frac{540}{400}=175.5\ {\rm GPa}.
\end{equation}
When horizontal along $x$ it is a screw, with equilibrium equation $C_{66}u_{yy}+C_{44}u_{zz}=0$. Rescaling one coordinate makes this isotropic with modulus $\sqrt{C_{44}C_{66}}$, so $K_{\rm screw}=\sqrt{120\times130}=124.9$ GPa.

The full anisotropic minimum lies at $\theta=72.8^\circ$. There $K=130.4$ GPa and $K'=-34.5$ GPa/rad, so
\begin{equation}
\phi-\theta=\arctan\left(\frac{-34.5}{130.4}\right)=-14.8^\circ .
\end{equation}
The line bends by $72.8^\circ$: $58.0^\circ$ from the facet normal and $14.8^\circ$ from anisotropic line tension.

An isotropic estimate uses $\nu=1-124.9/175.5=0.288$ and $\chi=90^\circ-58.0^\circ=32.0^\circ$. Equation~\eqref{eq:closed} gives $\beta=18.7^\circ$, or $\theta=71.3^\circ$. Most of the extra turn thus comes from edge--screw character; the part of hexagonal elasticity that this fitted $\nu$ does not capture changes the total by about $1.5^\circ$.

\subsection{Weighing the energy gains}

Take $R=1000$ nm and $r_0=0.311$ nm, so the logarithm is $8.08$. Held vertical under the inclined facet, the line costs $W=128.5$ eV per nm of advance. Turning it to the normal with $K$ held at the edge value would leave $128.5\cos58.0^\circ=68.1$ eV/nm. The actual cost along the normal is $54.9$ eV/nm, because the line has gained screw character. The final turn to $72.8^\circ$ lowers it to $52.3$ eV/nm.

Along this path the savings are $60.4$ eV/nm from length, $13.2$ from character gained on the way to the normal, and $2.6$ from passing beyond it. Over this last turn $K$ falls by only about 8\%, and the growing length offsets about two fifths of the resulting saving. A small energy gain can still accompany a visible change of angle near a minimum.

\subsection{Other Burgers vectors}

An $a$-type line with $\mathbf b$ at $60^\circ$ to the tilt plane reaches a tilt of $65.5^\circ$ and leaves that plane by an azimuth of $17.5^\circ$. A $c$-type line reaches only $39.6^\circ$, since its Burgers vector pulls it back towards the $c$ axis.

The $a+c$ lines already tilt by $9.1^\circ$ under a $c$ facet. With $\mathbf b$ leaning towards the inclined facet normal, the new tilt is $48.8^\circ$ and the bend $39.7^\circ$. With the opposite $a$ component, the old tilt is away from that normal; the new tilt is $56.0^\circ$ and the bend $65.0^\circ$. In this second case $\mathbf b\cdot\mathbf n=0$. Isotropic theory gives the normal itself, so the remaining $2.0^\circ$ deviation comes from elastic anisotropy.

For all five vectors, direct minimisation was tested against Eq.~\eqref{eq:vector} and against 1500 sampled directions; no lower minimum was found. Stiffness, sampled at 150 directions per vector, was at least $0.448K$. This supports uniqueness here but is not a proof between sample points.

\section{Neglected effects and the real process}

The near-surface field and the core add terms whose relative size is of order one over the logarithm. The former was not calculated. As a measure of the latter, halving the screw core radius relative to the edge radius shifts the main angle by $1.7^\circ$, if the logarithm of the radius varies linearly with $\cos^2\beta$ between the two; other smooth interpolations give from about $0.3^\circ$ (variation as $1-\sin^4\beta$) to $3.4^\circ$ ($\cos^4\beta$) or more, and the linear one gives $2.5^\circ$ if $R$ is 100 nm. Raising one elastic constant by 10\% shifts it by at most $1.8^\circ$. Piezoelectric coupling, with rough constants and no free charge, shifts it by $0.5^\circ$. The result for these inputs is thus about $73^\circ$. Errors of 10\% in several elastic constants and a core correction of this size can together shift it by more than $5^\circ$, and the near-surface field could add to this uncertainty.

Thermal wandering follows from $\tfrac12W''H\langle s^2\rangle=\tfrac12k_BT$, where $s$ is the change of lateral displacement per advance, $W''$ the smallest curvature, and the end is assumed to equilibrate. At a rough growth temperature of 1700 K, with the logarithm $8.08$ in $W''$, the root-mean-square angle in the softest direction is about $6.9^\circ$ over one $0.13$ nm layer and $0.25^\circ$ over 100 nm. These are not upper bounds: a short bend disturbs the field only out to about its own length, so its stiffness carries a smaller logarithm. Over 100 nm this is about 3 to 4, which raises the angle to $0.3^\circ$--$0.4^\circ$. The one-layer figure is only a scale, since that length is below $r_0$ and a continuum line has no meaning there.

If the buried line could move, a shear stress $\sigma$ would exert a force up to $\sigma b$ per length. Balancing this against line stiffness times curvature gives the inclined segment a bow radius of order 100 nm for an assumed $\sigma=0.5$ GPa; a vertical edge segment is softer in its glide plane and bows more sharply. Stress could then reshape a segment of micrometre length, and the straight-line prediction would fail.

Lateral epitaxy of AlN does use patterned surfaces on which inclined facets can form. The inputs above are rough values for that material, and the assumed stress is illustrative. A real facet has edges and can change its inclination during growth. In the model, with material and Burgers vector fixed, facet tilts of $45^\circ$ and $75^\circ$ give line tilts of $63^\circ$ and $83^\circ$, instead of $73^\circ$ at $58^\circ$. A change of facet can thus move the answer by about $10^\circ$, more than any single material correction estimated here.

For the main line, 1000 nm of lateral travel requires a rise of $1000/\tan72.8^\circ$, or about 300 nm. Its end also slides down the facet by $1000\tan14.8^\circ$, or about 260 nm, per 1000 nm of normal advance, so it may reach the foot, where this model stops. Steeper facets make this $a$-type line more nearly horizontal, provided that they persist and the buried line stays frozen. It becomes horizontal at $\phi=90^\circ$, where $\mathbf n\parallel\mathbf b$; a universal $90^\circ$ bend does not follow from this smooth line energy. A core term with a cusp $\Gamma|\sin\beta|$ at the screw direction would hold the line horizontal if $\Gamma\ge E\tan(90^\circ-\phi)$, with $E$ the screw energy: about 30 eV/nm for the logarithm used here, but less if the effective logarithm is smaller. Bends into the basal plane, as reported in lateral overgrowth of nitrides, are not explained by the present model at $\phi=58^\circ$. The numerical output gives the remaining values.

\section*{Table of computed values}
\begin{verbatim}
AlN rough C11,C12,C13,C33,C44 (GPa): 400 140 110 380 120
AlN rough lattice a, c (nm): 0.311, 0.498
Facet-normal tilt from c (deg): 58.02
Test K: integral, roots, field (GPa): 159.3731, 159.3731, 159.3731
a line K: vertical edge, basal screw (GPa): 175.50, 124.90
Effective Poisson ratio from these K (1): 0.2883
Smallest transverse stiffness/K in scan (1): 0.448
Directions: c-facet tilt; inclined-facet tilt, azimuth; bend; off normal (deg)
a, in tilt plane: 0.00; 72.83, -0.00; 72.83; 14.82
a, 60 deg to plane: 0.00; 65.54, 17.47; 65.54; 17.10
c: 0.00; 39.63, 0.00; 39.63; 18.38
a+c, towards facet: 9.06; 48.79, -0.00; 39.73; 9.22
a+c, in facet: 9.06; 55.97, -0.00; 65.03; 2.04
Main a line, isotropic closed-form tilt (deg): 71.30
Main a line, K at preferred tilt (GPa): 130.41
Main a line, dK/dtheta there (GPa/rad): -34.50
Main a line, dK/dtheta divided by K (1/rad): -0.2645
Outer, inner radius (nm): 1000, 0.311
Logarithm ln(R/r0) (1): 8.076
W if line stays vertical (eV/nm advance): 128.54
W if line follows facet normal (eV/nm advance): 54.89
W at preferred direction (eV/nm advance): 52.33
Rise during 1000 nm lateral travel (nm): 308.9
Slide down facet per 1000 nm normal advance (nm): 264.5
Facet tilt 30 deg: main a-line tilt (deg): 48.20
Facet tilt 45 deg: main a-line tilt (deg): 63.31
Facet tilt 75 deg: main a-line tilt (deg): 82.53
Facet tilt 90 deg: main a-line tilt (deg): 90.00
Relaxed mobile path: largest angle error (deg): 0.0001
Rough piezo e31,e33,e15 (C/m2): -0.6, 1.5, -0.4
Rough relative permittivity (1): 9
Piezoelectric direction shift (deg): 0.52
Largest shift, one elastic constant +10% (deg): 1.80
Shift if screw core radius is half edge radius (deg): 1.73
Rough growth temperature (K): 1700
Facet layer spacing (nm): 0.1319
Thermal wander bound, one layer (deg): 6.92
Thermal wander bound, 100 nm advance (deg): 0.25
Assumed residual shear stress (GPa): 0.5
Bow radius if buried line were mobile (nm): 84.8
\end{verbatim}
